\section{Reverse short-channel effect from laterally averaged halo doping}

Halo pockets raise the mean acceptor density of a short channel and with it the threshold voltage, while the source and drain potentials lower the channel barrier. The sum of the two effects can pass through a maximum as a function of gate length $L$. This section derives the threshold voltage $V_T(L)$, the condition for a maximum, and its position.

\subsection{Premises and conventions}

The device is an n-channel MOSFET with source and body grounded and drain at $V_D\ge 0$. The coordinate $x$ runs along the channel from source ($x=0$) to drain ($x=L$). The surface potential $\psi(x)$ is measured from the neutral body and is positive for downward band bending. The derivation rests on four premises.

\begin{enumerate}
\item The acceptor density is $N_p$ within a distance $L_p$ of either end of the channel and $N$ between the pockets, with $N_p>N$ and $L\ge 2L_p$. It does not vary with depth inside the depletion region.
\item The depletion charge at threshold is that of a uniform body whose acceptor density $N_{\mathrm{eff}}$ is the lateral mean of the actual density. The depletion approximation holds, with all acceptors ionised.
\item Threshold is defined by a fixed band bending $\psi_T=2\phi_F$, where $\phi_F$ is the Fermi potential belonging to the density $N$. Both $\psi_T$ and the flat-band voltage $V_{FB}$ are the same for every $L$.
\item Along the channel the surface potential obeys
\begin{equation}
l^2\,\frac{d^2\psi}{dx^2}=\psi-\psi_L,\qquad \psi_L=\psi_T+V_G-V_1(L),
\label{eq:lateral}
\end{equation}
with a decay length $l$ independent of $L$. Here $V_G$ is the gate voltage and $V_1(L)$ the one-dimensional threshold voltage of a body doped $N_{\mathrm{eff}}$. The boundary values are $\psi(0)=V_{bi}$ and $\psi(L)=V_{bi}+V_D$, with $V_{bi}>\psi_T$. The transistor is at threshold when the minimum of $\psi(x)$ equals $\psi_T$.
\end{enumerate}

\subsection{Averaged doping and the halo term}

The two pockets occupy the length $2L_p$, and the remaining length $L-2L_p$ has the density $N$. The mean is therefore
\begin{equation}
N_{\mathrm{eff}}=\frac{2L_pN_p+(L-2L_p)N}{L}
=N\left(1+\frac{L_0}{L}\right),\qquad
L_0=\frac{2L_p(N_p-N)}{N}.
\label{eq:neff}
\end{equation}
At $L=2L_p$ the pockets touch and $N_{\mathrm{eff}}=N_p$.

In a uniform body the field at depth $z$ in a depletion region of width $W$ is $qN_{\mathrm{eff}}(W-z)/\varepsilon_s$, where $\varepsilon_s$ is the permittivity of the semiconductor. Its integral over the depletion region is the band bending:
\begin{equation}
\psi_T=\frac{qN_{\mathrm{eff}}W^2}{2\varepsilon_s}
\quad\Longrightarrow\quad
qN_{\mathrm{eff}}W=\sqrt{2q\varepsilon_sN_{\mathrm{eff}}\psi_T}.
\label{eq:charge}
\end{equation}
This charge per area, divided by the gate capacitance per area $C_{ox}$, is the voltage across the insulator beyond that contained in $V_{FB}$. With the body-effect coefficient $\gamma=\sqrt{2q\varepsilon_sN}/C_{ox}$ of the pocket-free body,
\begin{equation}
V_1(L)=V_{FB}+\psi_T+\gamma\sqrt{\psi_T}\,\sqrt{1+\frac{L_0}{L}}.
\label{eq:v1}
\end{equation}
As $L\to\infty$ this tends to $V_\infty=V_{FB}+\psi_T+\gamma\sqrt{\psi_T}$. The halo term is the difference
\begin{equation}
\Delta V_h(L)=V_1(L)-V_\infty
=B\left[\sqrt{1+\frac{L_0}{L}}-1\right],\qquad B=\gamma\sqrt{2\phi_F}.
\label{eq:halo}
\end{equation}
It is positive and increases as $L$ decreases.

\subsection{Roll-off from the source and drain potentials}

Set $V_G=V_T$ in Eq.~\eqref{eq:lateral} and define $s=V_1-V_T=\psi_T-\psi_L$. Both boundary values exceed $\psi_T$, so the minimum lies at an interior point $x_0$. There $d^2\psi/dx^2\ge 0$, which requires $s\ge 0$. The value $s=0$ would give the constant solution $\psi=\psi_T$, in conflict with the boundary values, hence $s>0$.

At $x_0$ the function $\psi-\psi_L$ has the value $s$ and zero slope. The solution of Eq.~\eqref{eq:lateral} with these data is
\begin{equation}
\psi(x)-\psi_L=s\cosh\frac{x-x_0}{l}.
\end{equation}
Write $a=V_{bi}-\psi_T$ and $b=V_{bi}+V_D-\psi_T$. The boundary values of $\psi-\psi_L$ are then $a+s$ and $b+s$. Since $\cosh 2u-1=2\sinh^2u$, the two boundary conditions become
\begin{equation}
2s\sinh^2u=a,\qquad 2s\sinh^2v=b,\qquad
u=\frac{x_0}{2l},\quad v=\frac{L-x_0}{2l}.
\label{eq:bc}
\end{equation}
The unknown position $x_0$ drops out because $u+v=L/2l$. The identity
\begin{equation}
\sinh^2(u+v)=\sinh^2u+\sinh^2v+2\sinh u\,\sinh v\,\cosh(u+v)
\end{equation}
combined with Eq.~\eqref{eq:bc} gives
\begin{equation}
s(L)=\frac{a+b+2\sqrt{ab}\,\cosh(L/2l)}{2\sinh^2(L/2l)}.
\label{eq:full}
\end{equation}
For $L\gg 2l$ both hyperbolic functions approach $\tfrac12e^{L/2l}$, and the leading term is
\begin{equation}
s(L)\simeq A\,e^{-L/2l},\qquad
A=2\sqrt{(V_{bi}-\psi_T)(V_{bi}+V_D-\psi_T)}.
\label{eq:roll}
\end{equation}
Since $V_T=V_1-s$, the threshold voltage with this leading term is
\begin{equation}
V_T(L)=V_\infty+B\left[\sqrt{1+\frac{L_0}{L}}-1\right]-A\,e^{-L/2l}.
\label{eq:vt}
\end{equation}

\subsection{Condition for a maximum}

Differentiation of Eq.~\eqref{eq:vt} gives
\begin{equation}
\frac{dV_T}{dL}=\frac{A}{2l}\,e^{-L/2l}-\frac{BL_0}{2L\sqrt{L(L+L_0)}}.
\label{eq:slope}
\end{equation}
Multiplication by the positive factor $2lL\sqrt{L(L+L_0)}/A$ leaves the sign unchanged. The slope therefore has the sign of $G(L)-K$, where
\begin{equation}
G(L)=L\sqrt{L(L+L_0)}\;e^{-L/2l},\qquad K=\frac{BL_0l}{A}.
\label{eq:gk}
\end{equation}
The logarithmic derivative of $G$ is
\begin{equation}
\frac{G'(L)}{G(L)}=\frac12\left[\frac{3}{L}+\frac{1}{L+L_0}-\frac1l\right].
\end{equation}
The bracket decreases steadily with $L$, so $G$ rises from zero to a single peak and then falls back towards zero. Setting the bracket to zero gives $L^2+(L_0-4l)L-3lL_0=0$, whose positive root is the position of the peak:
\begin{equation}
L_g=\frac{4l-L_0+\sqrt{L_0^2+4lL_0+16l^2}}{2}.
\label{eq:lg}
\end{equation}

Equality of the two slopes, $G(L)=K$, thus has two roots if $K<G(L_g)$ and none if $K>G(L_g)$. At the smaller root the slope of $V_T$ changes from negative to positive, which is a minimum. At the larger root it changes from positive to negative, which is a maximum. For the permitted lengths $L\ge 2L_p$ the cases are as follows.

\begin{itemize}
\item If $G(2L_p)>K$, the larger root is the one stationary point beyond $2L_p$. The threshold voltage rises from $L=2L_p$ to this maximum and then falls towards $V_\infty$.
\item If $G(2L_p)<K<G(L_g)$ and $L_g>2L_p$, both roots lie beyond $2L_p$, and $V_T$ has a minimum followed by a maximum.
\item If $K>G(L_g)$, or if $G(2L_p)<K$ and $L_g\le 2L_p$, the threshold voltage falls with increasing $L$ over the whole permitted range and has no interior maximum.
\end{itemize}

When the maximum exists, its position $L_m$ is the larger root of
\begin{equation}
\boxed{\;\frac{BL_0}{L_m\sqrt{L_m(L_m+L_0)}}=\frac{A}{l}\,e^{-L_m/2l},\qquad L_m>L_g.\;}
\label{eq:lm}
\end{equation}
Using this equation to eliminate the exponential from Eq.~\eqref{eq:vt} gives the height of the maximum:
\begin{equation}
V_T(L_m)-V_\infty=B\left[\sqrt{1+\frac{L_0}{L_m}}-1-\frac{L_0\,l}{L_m\sqrt{L_m(L_m+L_0)}}\right].
\label{eq:height}
\end{equation}
For $L>L_m$ a shorter gate has a higher threshold voltage, which is the reverse short-channel effect. Immediately below $L_m$ the roll-off has the larger slope, and a shorter gate has a lower threshold voltage.

\subsection{Numerical illustration}

Consider a silicon n-channel transistor with boron pockets of density $N_p$ = 2 × 10¹⁸~cm$^{-3}$ and length $L_p$ = 25~nm in a body with $N$ = 3 × 10¹⁷~cm$^{-3}$, at a drain voltage of 1~V. The static dielectric constant of silicon is 11.7 (compiled value, 300 K, Ioffe Institute). The remaining parameters are assumed: a gate insulator of thickness 2~nm and relative permittivity 4, $2\phi_F$ = 0.9~V, $V_{bi}$ = 1.05~V and $l$ = 15~nm. The results below therefore belong to this model device.

Equation~\eqref{eq:neff} gives $L_0$ = 283~nm. The two voltage scales are $B$ = 169~mV and $A$ = 831~mV. From Eq.~\eqref{eq:gk}, $K$ = 865~nm$^2$ and $G(2L_p)$ = 1220~nm$^2$. Since $G(2L_p)>K$, the first case applies, and there is one maximum beyond $2L_p$.

The larger root of Eq.~\eqref{eq:lm} is
\begin{equation*}
L_m=\text{86.5~nm}.
\end{equation*}
At this length the mean acceptor density is 1.28 × 10¹⁸~cm$^{-3}$. The halo term raises the threshold voltage by 180.4~mV and the exponential roll-off lowers it by 46.4~mV. The maximum lies 134.0~mV above $V_\infty$.

The full expression~\eqref{eq:full} gives a lowering of 55.0~mV at the same length. With it in place of its leading term, the maximum of $V_T$ lies at 99.9~nm and is 128.9~mV above $V_\infty$.